# Choosing the settings of a Gillespie simulation of wafer cleaning: a numerical check

```python
# Particle count N(t) on a wafer: deposition at constant rate lam (1/s), removal
# at rate mu (1/s) for each attached particle, fixed initial count n0.
# Result under test, with p = exp(-mu t) and a = lam/mu:
#   N(t) = Binomial(n0, p) + independent Poisson(a (1-p)),
#   mean n0 p + a (1-p), stationary law Poisson(a).
# A Gillespie simulation and the matrix exponential of the master equation are
# compared with these formulas. Lengths in cm, times in s, unless named otherwise.
import math
import random
import numpy as np
from scipy import constants, stats
from scipy.linalg import expm

# ---------- example parameters (illustrative values) ----------
temperature = 298.0            # K
viscosity = 0.89e-3            # Pa s, water
diameter_nm = 100.0
bath_conc = 20.0               # particles per cm3
film = 10.0e-4                 # diffusion film thickness, cm
area = math.pi * 15.0**2       # one face of a 300 mm wafer, cm2
mu = 0.05
n0 = 200
radius_m = 0.5e-9 * diameter_nm
diffusivity = 1e4 * constants.k * temperature / (
    6 * math.pi * viscosity * radius_m)          # cm2/s
lam = area * bath_conc * diffusivity / film
a = lam / mu
obs_times = [10.0, 30.0, 60.0, 120.0, 240.0]


def mean_formula(t):
    p = math.exp(-mu * t)
    return n0 * p + a * (1 - p)


def var_formula(t):
    p = math.exp(-mu * t)
    return n0 * p * (1 - p) + a * (1 - p)


def law_formula(t, nmax):
    p = math.exp(-mu * t)
    k = np.arange(nmax + 1)
    return np.convolve(stats.binom.pmf(k, n0, p),
                       stats.poisson.pmf(k, a * (1 - p)))[:nmax + 1]


def gillespie(n, times, rng):
    """One wafer: counts held at the given increasing observation times."""
    held = []
    t_next = rng.expovariate(lam + mu * n)
    for t_obs in times:
        while t_next <= t_obs:
            if rng.random() * (lam + mu * n) < lam:
                n += 1
            else:
                n -= 1
            t_next += rng.expovariate(lam + mu * n)
        held.append(n)
    return held


def generator(nmax):
    """Master-equation matrix W, dP/dt = W P, deposition blocked at nmax."""
    n = np.arange(nmax + 1)
    W = np.diag(np.full(nmax, lam), -1) + np.diag(mu * n[1:], 1)
    return W - np.diag(W.sum(axis=0))


def chi_square_p(samples, pmf):
    """Goodness of fit; bins with fewer than 10 expected counts are pooled."""
    total = len(samples)
    seen = np.bincount(samples, minlength=len(pmf))[:len(pmf)]
    expected = total * pmf
    keep = expected >= 10
    f_obs = np.append(seen[keep], total - seen[keep].sum())
    f_exp = np.append(expected[keep], total - expected[keep].sum())
    return stats.chisquare(f_obs, f_exp).pvalue


nprng = np.random.default_rng(12345)
rng = random.Random(2024)

# ---------- competing clocks: one clock per particle plus one for deposition ----
n_clock, trials = 14, 200000
dep_clock = nprng.exponential(1 / lam, trials)
rem_clock = nprng.exponential(1 / mu, (trials, n_clock)).min(axis=1)
first = np.minimum(dep_clock, rem_clock)
is_dep = dep_clock < rem_clock
total_rate = lam + mu * n_clock
prob_dep = lam / total_rate
assert stats.kstest(first, "expon", args=(0, 1 / total_rate)).pvalue > 1e-4
assert abs(is_dep.mean() - prob_dep) < 4.5 * math.sqrt(
    prob_dep * (1 - prob_dep) / trials)
# waiting time does not depend on which kind of event wins
assert stats.ks_2samp(first[is_dep], first[~is_dep]).pvalue > 1e-4

# ---------- master equation against the formulas, free of sampling noise -------
nmax = 320
states = np.arange(nmax + 1)
W = generator(nmax)
start = np.zeros(nmax + 1)
start[n0] = 1.0
start_poisson = stats.poisson.pmf(states, n0)
worst_law = 0.0
for t in obs_times:
    propagator = expm(W * t)
    P = propagator @ start
    worst_law = max(worst_law, np.abs(P - law_formula(t, nmax)).max())
    m = states @ P
    assert abs(m - mean_formula(t)) < 1e-6
    assert abs((states - m)**2 @ P - var_formula(t)) < 1e-5
    # a Poisson initial count stays Poisson at all times
    assert np.abs(propagator @ start_poisson
                  - stats.poisson.pmf(states, mean_formula(t))).max() < 1e-9
assert worst_law < 1e-9

small = generator(80)
small[0, :] = 1.0                       # normalization replaces one equation
rhs = np.zeros(81)
rhs[0] = 1.0
stationary = np.linalg.solve(small, rhs)
worst_stat = np.abs(stationary - stats.poisson.pmf(np.arange(81), a)).max()
assert worst_stat < 1e-10

lag = 20.0
pi = stats.poisson.pmf(states, a)
covariance = (states - a) @ expm(W * lag) @ ((states - a) * pi)
assert abs(covariance - a * math.exp(-mu * lag)) < 1e-6

t_floor = math.log((n0 - a) / (0.1 * a)) / mu
assert abs(states @ (expm(W * t_floor) @ start) - 1.1 * a) < 1e-6

# ---------- Gillespie ensemble ----------
wafers = 8000
counts = np.array([gillespie(n0, obs_times, rng) for _ in range(wafers)])
sim_mean = counts.mean(axis=0)
sim_var = counts.var(axis=0, ddof=1)
std_err = np.sqrt(sim_var / wafers)
for j, t in enumerate(obs_times):
    p = math.exp(-mu * t)
    v = var_formula(t)
    assert abs(sim_mean[j] - mean_formula(t)) < 4.5 * math.sqrt(v / wafers)
    fourth = n0 * p * (1 - p) * (1 - 6 * p * (1 - p)) + a * (1 - p)
    assert abs(sim_var[j] - v) < 4.5 * math.sqrt(
        fourth / wafers + 2 * v * v / (wafers - 1))
p_transient = chi_square_p(counts[:, 0], law_formula(obs_times[0], nmax))
p_wrong = chi_square_p(counts[:, 0],
                       stats.poisson.pmf(states, mean_formula(obs_times[0])))
p_final = chi_square_p(counts[:, -1], pi)
assert p_transient > 1e-4 and p_final > 1e-4
assert p_wrong < 1e-10                  # the early law is not Poisson
limit = 20
tail = stats.poisson.sf(limit, a)
sim_tail = (counts[:, -1] > limit).mean()
assert abs(sim_tail - tail) < 4.5 * math.sqrt(tail * (1 - tail) / wafers)

# ---------- one long run: time weights against event weights ----------
events = 1000000
time_in = [0.0] * 200
visits = [0] * 200
n = round(a)
for _ in range(events):
    rate = lam + mu * n
    time_in[n] += rng.expovariate(rate)
    visits[n] += 1
    n += 1 if rng.random() * rate < lam else -1
run_time = sum(time_in)
levels = np.arange(200)
time_mean = levels @ np.array(time_in) / run_time
event_mean = levels @ np.array(visits) / events
run_err = math.sqrt(2 * a / (mu * run_time))
assert abs(time_mean - a) < 5 * run_err
assert abs(event_mean - (a + 0.5)) < 5 * run_err
assert 5 * run_err < 0.25               # the two averages can be told apart

# ---------- neglected: a strongly held class of particles ----------
held_frac, slow = 0.05, 0.1
classes = [(1 - held_frac, mu), (held_frac, slow * mu)]


def two_class_mean(t):
    return sum(f * (n0 * math.exp(-r * t) + lam / r * (1 - math.exp(-r * t)))
               for f, r in classes)


def two_class_sample(t, number):
    """Counts from explicit arrival times and individual lifetimes."""
    arrivals = nprng.poisson(lam * t, number)
    owner = np.repeat(np.arange(number), arrivals)
    age = nprng.uniform(0, t, len(owner))
    rates = np.where(nprng.random(len(owner)) < held_frac, slow * mu, mu)
    alive = nprng.exponential(1 / rates) > age
    late = np.bincount(owner[alive], minlength=number)
    rates = np.where(nprng.random((number, n0)) < held_frac, slow * mu, mu)
    return late + (nprng.exponential(1 / rates) > t).sum(axis=1)


two_120 = two_class_sample(120.0, 4000)
assert abs(two_120.mean() - two_class_mean(120.0)) < 4.5 * two_120.std() / 4000**0.5
two_floor = a * (1 - held_frac + held_frac / slow)
two_late = two_class_sample(2400.0, 2000)
assert chi_square_p(two_late, stats.poisson.pmf(states, two_floor)) > 1e-4

# ---------- neglected: bath concentration differs from wafer to wafer ----------
spread = 0.3                            # half the wafers at 0.7 c, half at 1.3 c
mixed = 0.5 * (stats.poisson.pmf(states, a * (1 - spread))
               + stats.poisson.pmf(states, a * (1 + spread)))
mixed_var = (states - a)**2 @ mixed
assert abs(mixed_var - (a + a * a * spread**2)) < 1e-8

# ---------- neglected: diffusion film full of particles at immersion ----------
points = 1000
h = film / (points + 1)
x = h * np.arange(1, points + 1)
second = (np.diag(np.full(points, -2.0)) + np.diag(np.ones(points - 1), 1)
          + np.diag(np.ones(points - 1), -1)) / h**2
# time integral U of the excess over the steady profile: D U'' = -excess(t=0)
U = np.linalg.solve(diffusivity * second, -bath_conc * (1 - x / film))
startup_numeric = area * diffusivity * U[0] / h
startup = area * bath_conc * film / 3
assert abs(startup_numeric / startup - 1) < 0.005   # first-order wall slope

# ---------- neglected: carried liquid, shared bath, crowding ----------
carried = bath_conc * area * 1e-4       # particles per micrometre of liquid film
batch, bath_volume = 50, 40000.0        # wafers, cm3
bath_rise = batch * n0 / bath_volume / bath_conc
coverage = n0 * math.pi / 4 * (diameter_nm * 1e-7)**2 / area

# ---------- output ----------
print(f"temperature {temperature:.0f} K, viscosity {viscosity*1e3:.2f} mPa s")
print(f"particle diameter {diameter_nm:.0f} nm, bath {bath_conc:.0f} per cm3")
print(f"diffusion film {film*1e4:.0f} um, wafer face {area:.1f} cm2")
print(f"diffusivity D = {diffusivity:.3e} cm2/s")
print(f"deposition rate lam = {lam:.4f} per s per wafer")
print(f"removal rate mu = {mu:.3f} per s, 1/mu = {1/mu:.0f} s")
print(f"initial count n0 = {n0}, stationary mean a = {a:.3f}")
print(f"clock test, n = {n_clock}: total rate {total_rate:.4f} per s")
print(f"  mean wait: clocks {first.mean():.4f} s, formula {1/total_rate:.4f} s")
print(f"  deposition first: clocks {is_dep.mean():.4f}, formula {prob_dep:.4f}")
print(f"Gillespie ensemble: {wafers} wafers")
print("t/s: mean formula, simulated, std error; variance formula, simulated")
for j, t in enumerate(obs_times):
    print(f"{t:5.0f}: {mean_formula(t):8.3f} {sim_mean[j]:8.3f} {std_err[j]:6.3f};"
          f" {var_formula(t):7.3f} {sim_var[j]:7.3f}")
print(f"variance/mean at 10 s, formula: {var_formula(10)/mean_formula(10):.3f}")
print(f"chi-square p, 10 s, binomial+Poisson: {p_transient:.3f}")
print(f"chi-square p, 10 s, plain Poisson below 1e-10: {p_wrong < 1e-10}")
print(f"chi-square p, 240 s, Poisson(a): {p_final:.3f}")
print(f"master equation, largest probability error, transient: {worst_law:.1e}")
print(f"master equation, largest probability error, stationary: {worst_stat:.1e}")
print(f"covariance at lag {lag:.0f} s: {covariance:.3f} (particles squared)")
print(f"time to mean = 1.1 a: {t_floor:.1f} s")
print(f"P(N > {limit}): Poisson {tail:.4f}, simulated at 240 s {sim_tail:.4f}")
print(f"long run: {events} events, {run_time:.3e} s")
print(f"  time-weighted mean {time_mean:.3f}, std error {run_err:.3f}")
print(f"  event-weighted mean {event_mean:.3f}, formula a+1/2 = {a+0.5:.3f}")
print(f"strongly held share {held_frac:.2f}, removal rate {slow*mu:.4f} per s")
print(f"  mean at 120 s: formula {two_class_mean(120):.2f},"
      f" simulated {two_120.mean():.2f}")
print(f"  stationary mean: formula {two_floor:.2f}, at 2400 s {two_late.mean():.2f}")
print(f"bath spread {spread:.1f}: stationary variance {mixed_var:.2f},"
      f" variance/mean {mixed_var/a:.2f}")
print(f"film filling: extra particles {startup:.2f}, numerical {startup_numeric:.2f}")
print(f"  left at 60 s, about {startup*math.exp(-mu*60):.2f}")
print(f"carried-out liquid: {carried:.2f} particles per um of film")
print(f"shared bath: {batch} wafers, {bath_volume/1000:.0f} L,"
      f" concentration rise {100*bath_rise:.2f} %")
print(f"covered area fraction at n0: {coverage:.1e}")
print("ALL CHECKS PASSED")
```

It prints:

```
temperature 298 K, viscosity 0.89 mPa s
particle diameter 100 nm, bath 20 per cm3
diffusion film 10 um, wafer face 706.9 cm2
diffusivity D = 4.905e-08 cm2/s
deposition rate lam = 0.6934 per s per wafer
removal rate mu = 0.050 per s, 1/mu = 20 s
initial count n0 = 200, stationary mean a = 13.869
clock test, n = 14: total rate 1.3934 per s
  mean wait: clocks 0.7144 s, formula 0.7177 s
  deposition first: clocks 0.4977, formula 0.4976
Gillespie ensemble: 8000 wafers
t/s: mean formula, simulated, std error; variance formula, simulated
   10:  126.763  126.693  0.082;  53.187  53.162
   30:   55.400   55.451  0.077;  45.443  47.035
   60:   23.135   23.084  0.054;  22.640  23.126
  120:   14.330   14.354  0.043;  14.329  14.475
  240:   13.870   13.806  0.041;  13.870  13.380
variance/mean at 10 s, formula: 0.420
chi-square p, 10 s, binomial+Poisson: 0.605
chi-square p, 10 s, plain Poisson below 1e-10: True
chi-square p, 240 s, Poisson(a): 0.088
master equation, largest probability error, transient: 4.1e-15
master equation, largest probability error, stationary: 3.1e-16
covariance at lag 20 s: 5.102 (particles squared)
time to mean = 1.1 a: 98.0 s
P(N > 20): Poisson 0.0443, simulated at 240 s 0.0387
long run: 1000000 events, 7.205e+05 s
  time-weighted mean 13.844, std error 0.028
  event-weighted mean 14.351, formula a+1/2 = 14.369
strongly held share 0.05, removal rate 0.0050 per s
  mean at 120 s: formula 22.23, simulated 22.20
  stationary mean: formula 20.11, at 2400 s 20.04
bath spread 0.3: stationary variance 31.18, variance/mean 2.25
film filling: extra particles 4.71, numerical 4.71
  left at 60 s, about 0.23
carried-out liquid: 1.41 particles per um of film
shared bath: 50 wafers, 40 L, concentration rise 1.25 %
covered area fraction at n0: 2.2e-11
ALL CHECKS PASSED
```
